# Why the Collision Time Shift Diverges for Coulomb but Not Screened Interactions: a program that tests the result

```python
"""
Result under test: for a repulsive potential V(r), the time integral
    tau(L) = sqrt(L^2 - p^2) - integral_R^L dr / sqrt(1 - V/E - p^2/r^2)
has a finite limit for L -> infinity exactly when V is integrable at infinity.
A bare Coulomb potential gives -(b/2) ln L; a screened one converges.
Symbols: E relative energy, p impact parameter, R closest approach,
b = Z1 Z2 e^2/(4 pi eps0 E), a screening length, u = V/E,
A = target mass / projectile mass, theta = centre-of-mass scattering angle.
Lengths are in nm; the relative speed at infinity is 1 in the trajectories.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1

NODES, WEIGHTS = np.polynomial.legendre.leggauss(600)


def closest_approach(p, u):
    return brentq(lambda r: r * r * (1 - u(r)) - p * p, p, 1e3 * p,
                  xtol=1e-18, rtol=1e-15)


def radial_grid(R, L):
    """r = R cosh(y) removes the square-root singularity at r = R."""
    y_max = np.arccosh(L / R)
    y = 0.5 * y_max * (NODES + 1)
    return R * np.cosh(y), 0.5 * y_max * WEIGHTS * R * np.sinh(y)


def time_integral(p, u, L):
    R = closest_approach(p, u)
    r, dr = radial_grid(R, L)
    g0 = np.sqrt(1 - (p / r)**2)
    g = np.sqrt(1 - u(r) - (p / r)**2)
    return np.sqrt(R * R - p * p) - np.sum(dr * u(r) / (g * g0 * (g + g0)))


def scattering_angle(p, u, L):
    """Angle for a potential set to zero beyond L."""
    r, dr = radial_grid(closest_approach(p, u), L)
    g = np.sqrt(1 - u(r) - (p / r)**2)
    return np.pi - 2 * p * np.sum(dr / (r * r * g)) - 2 * np.arcsin(p / L)


def coulomb(b):
    return lambda r: b / r


def screened(b, a, c, d):
    return lambda r: b / r * (np.exp(-np.multiply.outer(r, d) / a) @ c)


def lab_motion(state, t_end, A, minus_du_dr, max_step=np.inf):
    """Newton's equations for both atoms; state = x1 z1 x2 z2 and velocities."""
    def rhs(t, s):
        sep = s[0:2] - s[2:4]
        r = np.hypot(sep[0], sep[1])
        acc = 0.5 * minus_du_dr(r) * sep / r
        return np.concatenate([s[4:8], A / (1 + A) * acc, -acc / (1 + A)])
    sol = solve_ivp(rhs, (0, t_end), state, method="DOP853",
                    rtol=1e-11, atol=1e-14, max_step=max_step)
    assert sol.success
    return sol.y[:, -1]


# ---------- inputs: 10 keV boron on silicon ----------
Z1, Z2, M1, M2 = 5, 14, 11.009, 27.977
E0_eV, p = 1.0e4, 0.010
A = M2 / M1
E_eV = E0_eV * A / (1 + A)
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
a0 = sc.physical_constants["Bohr radius"][0] * 1e9    # nm
b = Z1 * Z2 * e2 / E_eV
a = 0.8854 * a0 / (Z1**0.23 + Z2**0.23)
c_raw = np.array([0.1818, 0.5099, 0.2802, 0.02817])
c = c_raw / c_raw.sum()
d = np.array([3.2, 0.9423, 0.4029, 0.2016])
v = np.sqrt(2 * E0_eV * sc.e / (M1 * sc.atomic_mass))  # m/s
v_nm_fs = v * 1e-6
uC, uS = coulomb(b), screened(b, a, c, d)
FAR = 250 * a

# ---------- bare Coulomb: quadrature against closed form ----------
root = np.sqrt(b * b + 4 * p * p)


def coulomb_closed(L):
    S = np.sqrt(L * L - b * L - p * p)
    return (np.sqrt(L * L - p * p) - S
            - b / 2 * np.log((2 * S + 2 * L - b) / root))


for L in (0.05, 0.3, 10.0, 1e3):
    assert abs(time_integral(p, uC, L) - coulomb_closed(L)) < 1e-9
L = 1e4
assert abs(time_integral(p, uC, L) - b / 2 + b / 2 * np.log(4 * L / root)) < 1e-7

# ---------- the Coulomb angle converges, with a 1/L^2 remainder ----------
thetaC = 2 * np.arctan(b / (2 * p))
for L in (2.0, 10.0):
    excess = scattering_angle(p, uC, L) - thetaC
    assert abs(excess / (p * b / (2 * L * L)) - 1) < 0.05

# ---------- screened: convergence and two-sided tail bound ----------
tau = time_integral(p, uS, FAR)
theta = scattering_angle(p, uS, FAR)
assert abs(time_integral(p, uS, 1e6) - tau) < 1e-9


def half_potential_tail(L):
    return b / 2 * np.sum(c * exp1(d * L / a))


for L in (0.03, 0.05, 0.1, 0.2):
    tail = time_integral(p, uS, L) - tau
    gL = np.sqrt(1 - uS(L) - (p / L)**2)
    low = half_potential_tail(L)
    assert low < tail < low / gL**3

# ---------- weak screening: the logarithm is capped at L_eff ----------
eff_factor = np.exp(-np.euler_gamma - np.sum(c * np.log(d)))


def capped_log(b_, p_, a_):
    return b_ / 2 * (1 - np.log(4 * eff_factor * a_ / np.sqrt(b_**2 + 4 * p_**2)))


weak = []
for ratio in (1e2, 1e3, 1e4):
    full = time_integral(1.0, screened(1.0, ratio, c, d), 250 * ratio)
    approx = capped_log(1.0, 1.0, ratio)
    assert abs(full - approx) < 5 * np.log(ratio) / ratio
    weak.append((ratio, full, approx))
assert abs(weak[2][1] - weak[2][2]) < abs(weak[1][1] - weak[1][2]) \
    < abs(weak[0][1] - weak[0][2])

# ---------- inverse-square control: integrable without exponential decay ----------
cs = 0.01
for L in (0.1, 1.0, 100.0):
    exact = np.sqrt(L * L - p * p) - np.sqrt(L * L - p * p - cs * cs)
    assert abs(time_integral(p, lambda r: (cs / r)**2, L) - exact) < 1e-9

# ---------- outgoing lines in the laboratory, from Newton's equations ----------
def screened_force(r):
    x = d * r / a
    return b / r**2 * np.sum(c * np.exp(-x) * (1 + x))


s = lab_motion([p, -FAR, 0, 0, 0, 1, 0, 0], 2 * FAR, A, screened_force, 0.02)
z1_traj = s[1] + (p - s[0]) * s[5] / s[4]
z2_traj = s[3] - s[2] * s[7] / s[6]
pT = p * np.tan(theta / 2)
z1 = -(2 * tau + (A - 1) * pT) / (1 + A)
z2 = 2 * (pT - tau) / (1 + A)
assert abs(z1 - z1_traj) < 1e-7 and abs(z2 - z2_traj) < 1e-7
T_eV = 4 * A / (1 + A)**2 * E0_eV * np.sin(theta / 2)**2
T_traj = A * (s[6]**2 + s[7]**2) * E0_eV
assert abs(T_eV / T_traj - 1) < 1e-6

# ---------- bare Coulomb: sideways drift of the recoil never stops ----------
h = thetaC / 2
RC = b / 2 + root / 2
apsis = RC * np.array([np.cos(h), -np.sin(h)])
side = np.array([np.sin(h), np.cos(h)])
vcm = np.array([0, 1 / (1 + A)])
vrel = p / RC * side
start = np.concatenate([A / (1 + A) * apsis, -apsis / (1 + A),
                        vcm + A / (1 + A) * vrel, vcm - vrel / (1 + A)])
early, late = [lab_motion(start, t, A, lambda r: b / r**2)[2:4] @ side
               for t in (1e2, 1e4)]
drift_formula = b / 2 * np.cos(h) / (1 + A) * np.log(100)
assert abs((late - early) / drift_formula - 1) < 2e-3

# ---------- sizes of neglected effects ----------
cM, dM = np.array([0.35, 0.55, 0.10]), np.array([0.3, 1.2, 6.0])
aF = 0.8854 * a0 / (np.sqrt(Z1) + np.sqrt(Z2))**(2 / 3)
uM = screened(b, aF, cM, dM)
tauM, thetaM = time_integral(p, uM, FAR), scattering_angle(p, uM, FAR)
lattice, T_debye, T_use = 0.543, 540.0, 300.0
bond = lattice * np.sqrt(3) / 4
X = T_debye / T_use
phi_debye = quad(lambda x: x / np.expm1(x), 0, X)[0] / X
u_th = 1e9 * np.sqrt(3 * sc.hbar**2 / (M2 * sc.atomic_mass * sc.k * T_debye)
                     * (phi_debye / X + 0.25))
v_bohr = sc.alpha * sc.c
S_e = (8 * np.pi * e2 * a0 * Z1**(7 / 6) * Z2
       / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * v / v_bohr)
loss = S_e * 8 / lattice**3 * bond
mu = M1 * M2 / (M1 + M2) * sc.atomic_mass
lambda_bar = sc.hbar / (mu * v) * 1e9

# ---------- output ----------
deg = np.degrees
print(f"ion energy {E0_eV/1e3:.1f} keV, relative energy {E_eV/1e3:.3f} keV")
print(f"masses B {M1:.3f} u, Si {M2:.3f} u, ratio A = {A:.4f}")
print(f"ion speed v = {v_nm_fs:.4f} nm/fs")
print(f"impact parameter p = {p:.4f} nm")
print(f"Coulomb length b = {b:.5f} nm")
print(f"ZBL screening length a = {a:.5f} nm")
print(f"sum of raw ZBL coefficients = {c_raw.sum():.5f}")
print(f"closest approach: Coulomb {RC:.5f} nm, "
      f"screened {closest_approach(p, uS):.5f} nm")
for L in (0.1, 1.0, 10.0, 1e3, 1e6):
    print(f"L = {L:9.1f} nm: tau Coulomb {time_integral(p, uC, L):+.5f} nm, "
          f"screened {time_integral(p, uS, L):+.7f} nm")
print(f"Coulomb loss per decade (b/2)ln10 = {b/2*np.log(10):.5f} nm")
print(f"screened limit tau = {tau:+.7f} nm")
print(f"whole-collision time gain 2 tau/v = {2*tau/v_nm_fs:+.5f} fs")
print(f"angle theta: Coulomb {deg(thetaC):.3f} deg, screened {deg(theta):.3f} deg")
print(f"Coulomb angle change from cut at 10 nm = "
      f"{deg(scattering_angle(p, uC, 10.0)-thetaC):.2e} deg")
print(f"recoil energy, screened = {T_eV:.1f} eV")
print(f"projectile crossing z1: formula {z1:+.6f}, trajectory {z1_traj:+.6f} nm")
print(f"recoil crossing z2: formula {z2:+.6f}, trajectory {z2_traj:+.6f} nm")
print(f"Coulomb recoil sideways drift, time x100: trajectory {late-early:.6f} nm, "
      f"formula {drift_formula:.6f} nm")
for L in (0.1, bond):
    low = half_potential_tail(L)
    gL = np.sqrt(1 - uS(L) - (p / L)**2)
    print(f"screened tail beyond {L:.4f} nm: {time_integral(p, uS, L)-tau:.4e} nm, "
          f"bounds {low:.4e} to {low/gL**3:.4e} nm")
print(f"effective cutoff L_eff/a = {eff_factor:.4f}, L_eff = {eff_factor*a:.5f} nm")
print(f"capped-log estimate at b near a: {capped_log(b, p, a):+.5f} nm")
for ratio, full, approx in weak:
    print(f"p = b, a/b = {ratio:.0f}: tau/b = {full:.5f}, capped log {approx:.5f}")
print(f"inverse-square control, c = {cs} nm: tau(0.1 nm) = "
      f"{time_integral(p, lambda r: (cs/r)**2, 0.1):.3e} nm, tau(100 nm) = "
      f"{time_integral(p, lambda r: (cs/r)**2, 100.0):.3e} nm")
print(f"Moliere-Firsov potential: tau = {tauM:+.6f} nm, theta = {deg(thetaM):.3f} deg")
print(f"rough inputs: lattice {lattice} nm, Debye {T_debye:.0f} K, at {T_use:.0f} K")
print(f"thermal rms displacement per axis = {u_th:.5f} nm")
for q in (p - u_th, p + u_th):
    print(f"p = {q:.5f} nm: tau = {time_integral(q, uS, FAR):+.6f} nm, "
          f"theta = {deg(scattering_angle(q, uS, FAR)):.2f} deg")
print(f"electronic loss averaged over impact parameters (a close collision loses more), over one bond ({bond:.4f} nm) = {loss:.1f} eV, "
      f"{100*loss/E0_eV:.2f} % of ion energy")
print(f"ZBL repulsion alone at one bond length (chemical attraction, left out, outweighs it) = {uS(bond)*E_eV:.3f} eV")
print(f"unit charges left unscreened: loss per decade = "
      f"{b/(Z1*Z2)/2*np.log(10):.2e} nm")
print(f"reduced de Broglie wavelength = {lambda_bar:.2e} nm")
print("every check passed")
```

Running it gives:

```
ion energy 10.0 keV, relative energy 7.176 keV
masses B 11.009 u, Si 27.977 u, ratio A = 2.5413
ion speed v = 0.4187 nm/fs
impact parameter p = 0.0100 nm
Coulomb length b = 0.01405 nm
ZBL screening length a = 0.01427 nm
sum of raw ZBL coefficients = 1.00007
closest approach: Coulomb 0.01924 nm, screened 0.01349 nm
L =       0.1 nm: tau Coulomb -0.01176 nm, screened -0.0000115 nm
L =       1.0 nm: tau Coulomb -0.02870 nm, screened -0.0000675 nm
L =      10.0 nm: tau Coulomb -0.04494 nm, screened -0.0000675 nm
L =    1000.0 nm: tau Coulomb -0.07729 nm, screened -0.0000675 nm
L = 1000000.0 nm: tau Coulomb -0.12581 nm, screened -0.0000675 nm
Coulomb loss per decade (b/2)ln10 = 0.01617 nm
screened limit tau = -0.0000675 nm
whole-collision time gain 2 tau/v = -0.00032 fs
angle theta: Coulomb 70.161 deg, screened 44.109 deg
Coulomb angle change from cut at 10 nm = 4.03e-05 deg
recoil energy, screened = 1142.9 eV
projectile crossing z1: formula -0.001725, trajectory -0.001725 nm
recoil crossing z2: formula +0.002326, trajectory +0.002326 nm
Coulomb recoil sideways drift, time x100: trajectory 0.007475 nm, formula 0.007474 nm
screened tail beyond 0.1000 nm: 5.6000e-05 nm, bounds 5.5406e-05 to 5.6539e-05 nm
screened tail beyond 0.2351 nm: 2.0685e-06 nm, bounds 2.0644e-06 to 2.0703e-06 nm
effective cutoff L_eff/a = 0.6322, L_eff = 0.00902 nm
capped-log estimate at b near a: +0.00429 nm
p = b, a/b = 100: tau/b = -1.83692, capped log -1.86410
p = b, a/b = 1000: tau/b = -3.01055, capped log -3.01539
p = b, a/b = 10000: tau/b = -4.16599, capped log -4.16668
inverse-square control, c = 0.01 nm: tau(0.1 nm) = 5.038e-04 nm, tau(100 nm) = 5.000e-07 nm
Moliere-Firsov potential: tau = -0.000474 nm, theta = 44.060 deg
rough inputs: lattice 0.543 nm, Debye 540 K, at 300 K
thermal rms displacement per axis = 0.00763 nm
p = 0.00237 nm: tau = -0.001602 nm, theta = 126.07 deg
p = 0.01763 nm: tau = +0.000616 nm, theta = 21.33 deg
electronic loss averaged over impact parameters (a close collision loses more), over one bond (0.2351 nm) = 15.3 eV, 0.15 % of ion energy
ZBL repulsion alone at one bond length (chemical attraction, left out, outweighs it) = 0.593 eV
unit charges left unscreened: loss per decade = 2.31e-04 nm
reduced de Broglie wavelength = 1.92e-05 nm
every check passed
```
